# Critical thickness of a polar LaAlO3 film on SrTiO3(001): verification in Python

```python
"""
Critical thickness of a polar LaAlO3 film on TiO2-terminated SrTiO3(001).

Result under test:
    mean field          E   = e / (2 a^2 eps0 eps_r)
    critical thickness  d_c = 2 a^2 eps0 eps_r gap / e^2
    transferred charge  s   = (1/2) (1 - d_c/d) electrons per cell area, d > d_c
Symbols: a = in-plane cell edge, c = film cell height, eps_r = static relative
permittivity of the film, gap = energy from the film's valence edge to the
substrate's conduction edge without band bending, d = N c = film thickness.
The film is a stack of planes with charges +e and -e per cell area. Drops and
energies are summed explicitly over these planes and compared with the formulas.
"""
import math
import numpy as np
from scipy.constants import e, epsilon_0
from scipy.optimize import minimize_scalar

ANG = 1e-10
a = 3.9 * ANG
c = 3.9 * ANG
eps_r = 25.0
gap = 3.2             # eV, rough SrTiO3 gap, zero valence offset
gap_film = 5.6        # eV, rough LaAlO3 gap, used to show a wrong choice
c_short = 3.7 * ANG   # shorter film cell, for sensitivity
offset = 0.3          # eV, trial valence offset, for sensitivity
sigma = e / a**2      # charge per area of one plane


def planes(n_cells, height, moved=0.0):
    """Positions and charges; 'moved' electrons per cell go surface -> interface."""
    base = np.arange(n_cells) * height
    z = np.concatenate([base + height / 4, base + 3 * height / 4,
                        [0.0, n_cells * height]])
    q = np.concatenate([np.full(n_cells, sigma), np.full(n_cells, -sigma),
                        [-moved * sigma, moved * sigma]])
    return z, q


def potential(point, z, q, permittivity):
    """Potential of infinite charged planes in a uniform medium."""
    return -np.sum(q * np.abs(point - z)) / (2 * permittivity)


def summed_drop(n_cells, height=c, er=eps_r, moved=0.0):
    z, q = planes(n_cells, height, moved)
    perm = er * epsilon_0
    return (potential(0.0, z, q, perm)
            - potential(n_cells * height, z, q, perm))


def summed_energy(moved, n_cells, gap_ev, er, height):
    """Energy in eV per cell area: pair sum over planes plus promotion cost."""
    z, q = planes(n_cells, height, moved)
    distance = np.abs(z[:, None] - z[None, :])
    pair = -np.sum(np.outer(q, q) * distance) / (4 * er * epsilon_0)
    return pair * a**2 / e + moved * gap_ev


def minimized_transfer(n_cells, gap_ev=gap, er=eps_r, height=c):
    res = minimize_scalar(summed_energy, bounds=(0.0, 1.0), method="bounded",
                          args=(n_cells, gap_ev, er, height),
                          options={"xatol": 1e-9})
    assert res.success
    return res.x


def first_conducting(gap_ev=gap, er=eps_r, height=c):
    """Smallest number of cells for which energy minimization moves charge."""
    for n_cells in range(1, 30):
        if minimized_transfer(n_cells, gap_ev, er, height) > 1e-4:
            return n_cells
    raise RuntimeError("no transition found")


# Derived formulas
field = e / (2 * a**2 * epsilon_0 * eps_r)
drop_cell = field * c
d_crit = 2 * a**2 * epsilon_0 * eps_r * gap / e   # gap in eV: one factor e cancels
n_crit = d_crit / c

# Mean field from the explicit plane sum; no field outside the film
for n in range(1, 9):
    assert math.isclose(summed_drop(n), n * drop_cell, rel_tol=1e-9)
    z, q = planes(n, c)
    perm = eps_r * epsilon_0
    below = potential(-c, z, q, perm) - potential(0.0, z, q, perm)
    above = potential(n * c, z, q, perm) - potential((n + 1) * c, z, q, perm)
    assert abs(below) < 1e-9 and abs(above) < 1e-9
    assert abs(summed_drop(n, moved=0.5)) < 1e-9


# Planes on springs: does the full static permittivity screen half a charge?
def spring_drop(applied_d, softness, n_cells=6, er_electronic=4.0):
    perm = er_electronic * epsilon_0
    z0, q = planes(n_cells, c)
    z0, q = z0[:-2], q[:-2]
    stiffness = 2 * sigma**2 / (perm * c * softness)
    other = np.sign(z0[:, None] - z0[None, :]) @ q / (2 * perm)
    z = z0 + q * (other + applied_d / perm) / stiffness
    assert np.array_equal(np.argsort(z), np.argsort(z0))
    length = n_cells * c
    assert z.min() > 0 and z.max() < length
    drop = potential(0.0, z, q, perm) - potential(length, z, q, perm)
    return drop + applied_d * length / perm, length


spring_rows = []
for softness in (0.3, 0.6, 0.84):
    extra_d = 0.01 * sigma
    v0, length = spring_drop(0.0, softness)
    v1, _ = spring_drop(extra_d, softness)
    static = extra_d * length / (v1 - v0)
    acting = static * v0 / length / sigma
    assert abs(acting - 0.5) < 1e-8
    spring_rows.append((static / epsilon_0, acting))

# Threshold, transferred charge and pinned drop from energy minimization
transfer = {}
for n in range(1, 13):
    transfer[n] = minimized_transfer(n)
    predicted = max(0.0, 0.5 * (1 - d_crit / (n * c)))
    assert abs(transfer[n] - predicted) < 1e-5
    if n > n_crit:
        assert abs(summed_drop(n, moved=transfer[n]) - gap) < 1e-3
n_first = first_conducting()
assert n_first == math.floor(n_crit) + 1 == 4

# Intervals of gap and permittivity that keep the answer at four cells
gap_low, gap_high = 3 * drop_cell, 4 * drop_cell
er_low, er_high = eps_r * 3 / n_crit, eps_r * 4 / n_crit
assert first_conducting(gap_ev=0.99 * gap_low) == 3
assert first_conducting(gap_ev=1.01 * gap_low) == 4
assert first_conducting(gap_ev=0.99 * gap_high) == 4
assert first_conducting(gap_ev=1.01 * gap_high) == 5
assert first_conducting(er=0.99 * er_low) == 3
assert first_conducting(er=1.01 * er_low) == 4
assert first_conducting(er=0.99 * er_high) == 4
assert first_conducting(er=1.01 * er_high) == 5

print(f"in-plane cell edge a = {a/ANG:.1f} angstrom")
print(f"film cell height c = {c/ANG:.1f} angstrom")
print(f"relative permittivity = {eps_r:.0f}")
print(f"gap to be bridged = {gap:.1f} eV")
print(f"plane charge e/a^2 = {sigma:.3f} C/m^2")
print(f"half of it = {sigma/2:.3f} C/m^2")
print(f"unscreened field = {field*eps_r*ANG:.2f} V/angstrom")
print(f"screened field = {field*ANG:.4f} V/angstrom")
print(f"unscreened drop per cell = {drop_cell*eps_r:.1f} V")
print(f"screened drop per cell = {drop_cell:.3f} V")
print(f"critical thickness = {d_crit/ANG:.2f} angstrom")
print(f"critical thickness = {d_crit*1e9:.3f} nm")
print(f"critical number of cells = {n_crit:.2f}")
print(f"first conducting film = {n_first} cells")
print(f"critical cells without screening = {n_crit/eps_r:.2f}")
for er_model, acting in spring_rows:
    print(f"spring model: permittivity {er_model:.2f}, "
          f"acting charge {acting:.4f} e per cell area")
for n in range(1, 7):
    print(f"N={n}: drop without transfer {summed_drop(n):.2f} V, "
          f"transfer {transfer[n]:.3f} e per cell area")
print(f"transfer at N=12: {transfer[12]:.3f} e per cell area")
print(f"drop at N=4 after transfer = "
      f"{summed_drop(4, moved=transfer[4]):.2f} V")
print(f"electron density at N=4 = {transfer[4]/a**2/1e4:.2e} cm^-2")
print(f"density of half an electron per cell = {0.5/a**2/1e4:.2e} cm^-2")
print(f"wrong gap (LaAlO3) = {gap_film:.1f} eV")
print(f"critical cells with wrong gap = {gap_film/drop_cell:.2f}")
print(f"first conducting film, wrong gap = {first_conducting(gap_film)} cells")
print(f"shorter cell height = {c_short/ANG:.1f} angstrom")
print(f"critical cells, shorter cell = {d_crit/c_short:.2f}")
print(f"first conducting film, shorter cell = "
      f"{first_conducting(height=c_short)} cells")
print(f"trial valence offset = {offset:.1f} eV")
print(f"critical cells with offset = {(gap+offset)/drop_cell:.2f}")
print(f"first conducting film with offset = "
      f"{first_conducting(gap+offset)} cells")
print(f"answer four for gap from {gap_low:.2f} to {gap_high:.2f} eV")
print(f"answer four for permittivity from {er_low:.1f} to {er_high:.1f}")
print("all good")
```

Output:

```
in-plane cell edge a = 3.9 angstrom
film cell height c = 3.9 angstrom
relative permittivity = 25
gap to be bridged = 3.2 eV
plane charge e/a^2 = 1.053 C/m^2
half of it = 0.527 C/m^2
unscreened field = 5.95 V/angstrom
screened field = 0.2379 V/angstrom
unscreened drop per cell = 23.2 V
screened drop per cell = 0.928 V
critical thickness = 13.45 angstrom
critical thickness = 1.345 nm
critical number of cells = 3.45
first conducting film = 4 cells
critical cells without screening = 0.14
spring model: permittivity 5.71, acting charge 0.5000 e per cell area
spring model: permittivity 10.00, acting charge 0.5000 e per cell area
spring model: permittivity 25.00, acting charge 0.5000 e per cell area
N=1: drop without transfer 0.93 V, transfer 0.000 e per cell area
N=2: drop without transfer 1.86 V, transfer 0.000 e per cell area
N=3: drop without transfer 2.78 V, transfer 0.000 e per cell area
N=4: drop without transfer 3.71 V, transfer 0.069 e per cell area
N=5: drop without transfer 4.64 V, transfer 0.155 e per cell area
N=6: drop without transfer 5.57 V, transfer 0.213 e per cell area
transfer at N=12: 0.356 e per cell area
drop at N=4 after transfer = 3.20 V
electron density at N=4 = 4.53e+13 cm^-2
density of half an electron per cell = 3.29e+14 cm^-2
wrong gap (LaAlO3) = 5.6 eV
critical cells with wrong gap = 6.03
first conducting film, wrong gap = 7 cells
shorter cell height = 3.7 angstrom
critical cells, shorter cell = 3.63
first conducting film, shorter cell = 4 cells
trial valence offset = 0.3 eV
critical cells with offset = 3.77
first conducting film with offset = 4 cells
answer four for gap from 2.78 to 3.71 eV
answer four for permittivity from 21.7 to 29.0
all good
```
